# Carbon Concentration Jump at a Frozen Silicon Step in Darken's Couple: a program that tests the result

```python
"""
Carbon jump at a frozen silicon step in an austenitic steel couple.

Result under test: equality of carbon activity at the step gives
  logit(y_R) - logit(y_L) + w_CC*(y_R-y_L) = w_Si*(s_L-s_R).
y: carbon atoms per metal atom; s: silicon fraction of metal atoms.
L: silicon steel; R: plain steel; logit(y)=ln(y/(1-y)).
w_Si, w_CC: interaction energies divided by RT.
D0: carbon diffusivity without the carbon interaction factor.
The diffusion calculations impose no jump condition: they only move
carbon down its activity gradient and conserve it.
"""
import numpy as np
from scipy.constants import day, hour, micro
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

W_SI, W_CC = 8.0, 6.0
S_LEFT, S_RIGHT = 0.07, 0.0
Y_START = 0.02
D0_PHYSICAL = 3.0e-11
ANNEAL_TIME = 10 * day
RAMP_PHYSICAL = 10 * micro
MASS_C, MASS_SI, MASS_FE = 12.011, 28.085, 55.845


def log_activity(y, s):
    return np.log(y / (1 - y)) + W_SI * s + W_CC * y


def gibbs_per_metal(y, s):
    return (y * np.log(y) + (1 - y) * np.log(1 - y)
            + W_SI * s * y + W_CC * y**2 / 2)


def weight_percent_carbon(y, s):
    metal_mass = s * MASS_SI + (1 - s) * MASS_FE
    return 100 * y * MASS_C / (y * MASS_C + metal_mass)


def simulate(y_left, y_right, times, half_length=14.0,
             ramp=0.0, d_left=1.0, d_right=1.0):
    """Finite-volume carbon diffusion with closed outer ends."""
    cells, stretch = 400, 6.0
    u = np.linspace(-1, 1, cells + 1)
    faces = half_length * np.sinh(stretch * u) / np.sinh(stretch)
    x = (faces[:-1] + faces[1:]) / 2
    dx = np.diff(faces)
    if ramp > 0:
        fraction = np.clip(x / ramp + 0.5, 0, 1)
    else:
        fraction = (x > 0).astype(float)
    s = S_LEFT + (S_RIGHT - S_LEFT) * fraction
    diffusivity = np.where(x < 0, d_left, d_right)
    d_face = 2 / (1 / diffusivity[:-1] + 1 / diffusivity[1:])
    start = np.where(x < 0, y_left, y_right)

    def rate(_, y):
        mobility = y * (1 - y)
        mean_mobility = (mobility[:-1] + mobility[1:]) / 2
        flux = (-d_face * mean_mobility
                * np.diff(log_activity(y, s)) / np.diff(x))
        return -np.diff(np.concatenate(([0.0], flux, [0.0]))) / dx

    run = solve_ivp(rate, (0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-7, atol=1e-9 * y_left,
                    lband=1, uband=1)
    assert run.success
    return x, dx, s, run.y.T


# Activity from differentiation of the extensive Gibbs energy.
metal_atoms, carbon_atoms, increment = 3.0, 0.12, 1e-5


def extensive_gibbs(n_carbon):
    return metal_atoms * gibbs_per_metal(n_carbon / metal_atoms, S_LEFT)


numerical_potential = (extensive_gibbs(carbon_atoms + increment)
                       - extensive_gibbs(carbon_atoms - increment)) / (2 * increment)
assert abs(numerical_potential
           - log_activity(carbon_atoms / metal_atoms, S_LEFT)) < 1e-6

# Plane values from the jump condition and the equal-diffusivity balance.
silicon_drive = W_SI * (S_LEFT - S_RIGHT)


def jump_residual(y_left):
    y_right = 2 * Y_START - y_left
    return (np.log(y_right * (1 - y_left) / (y_left * (1 - y_right)))
            + W_CC * (y_right - y_left) - silicon_drive)


plane_left = brentq(jump_residual, 1e-8, Y_START)
plane_right = 2 * Y_START - plane_left
ratio = plane_right / plane_left
dilute_ratio = np.exp(silicon_drive)
corrected_ratio = np.exp(silicon_drive / (1 + (1 + W_CC) * Y_START))
assert abs(np.log(corrected_ratio / ratio)) < 0.01 * np.log(ratio)

# Two equal closed blocks: minimize their total free energy directly.
minimum = minimize_scalar(
    lambda y: gibbs_per_metal(y, S_LEFT)
    + gibbs_per_metal(2 * Y_START - y, S_RIGHT),
    bounds=(1e-6, 2 * Y_START - 1e-6), method="bounded",
    options={"xatol": 1e-11})
assert abs(minimum.x - plane_left) < 1e-6

# Long couple with composition-dependent diffusivity.
x, dx, s, profiles = simulate(Y_START, Y_START, [0.25, 1.0])
middle = len(x) // 2
profile = profiles[-1]
sim_left, sim_right = profile[middle - 1], profile[middle]
# The formula takes a constant diffusivity; 0.5 percent allows for that.
for snapshot in profiles:
    assert abs(snapshot[middle - 1] / plane_left - 1) < 0.005
    assert abs(snapshot[middle] / plane_right - 1) < 0.005
# Activity falls throughout; concentration rises only at the step.
solver_noise = 1e-5
assert np.all(np.diff(log_activity(profile, s)) < solver_noise)
assert np.all(np.diff(profile[:middle]) < solver_noise * Y_START)
assert np.all(np.diff(profile[middle:]) < solver_noise * Y_START)
assert sim_right > sim_left

interaction_factor = 1 + W_CC * Y_START * (1 - Y_START)
transfer_formula = (2 * np.sqrt(interaction_factor / np.pi)
                    * (Y_START - plane_left))
transfer_simulated = np.sum((profile[middle:] - Y_START) * dx[middle:])
assert abs(transfer_simulated / transfer_formula - 1) < 0.01

# Dilute carbon, unequal diffusivities and unequal starting levels.
d_left, d_right = 0.25, 1.0
start_left, start_right = 1.0e-5, 1.3e-5
_, _, _, dilute_profiles = simulate(start_left, start_right, [1.0],
                                    d_left=d_left, d_right=d_right)
dilute_left = ((np.sqrt(d_left) * start_left
                + np.sqrt(d_right) * start_right)
               / (np.sqrt(d_left) + dilute_ratio * np.sqrt(d_right)))
assert abs(dilute_profiles[0][middle - 1] / dilute_left - 1) < 0.005
assert abs(dilute_profiles[0][middle]
           / (dilute_ratio * dilute_left) - 1) < 0.005

# In a short closed couple the plane values persist to equilibrium.
_, _, _, short_profiles = simulate(Y_START, Y_START, [0.02, 0.2, 5.0],
                                   half_length=1.0)
for snapshot in short_profiles:
    assert abs(snapshot[middle - 1] / plane_left - 1) < 0.005
    assert abs(snapshot[middle] / plane_right - 1) < 0.005
assert np.ptp(short_profiles[-1][:middle]) < 1e-4 * Y_START
assert np.ptp(short_profiles[-1][middle:]) < 1e-4 * Y_START


# Activity drop across a silicon ramp of finite width.
def activity_drop(width, time, d0):
    flux = (np.sqrt(d0 * interaction_factor / (np.pi * time))
            * (Y_START - plane_left))
    mean_inverse_y = (1 / plane_left - 1 / plane_right) / np.log(ratio)
    return flux * width * mean_inverse_y / d0


ramp_width = 0.05
x_ramp, _, s_ramp, ramp_profiles = simulate(
    Y_START, Y_START, [1.0, 4.0], ramp=ramp_width)
measured_drops = []
for time, snapshot in zip([1.0, 4.0], ramp_profiles):
    ends = np.interp([-ramp_width / 2, ramp_width / 2], x_ramp,
                     log_activity(snapshot, s_ramp))
    measured_drops.append(ends[0] - ends[1])
    # The estimate omits site filling and the ramp's own resistance.
    assert abs(measured_drops[-1]
               / activity_drop(ramp_width, time, 1.0) - 1) < 0.06
assert abs(measured_drops[0] / measured_drops[1] - 2) < 0.06

root_d0_time = np.sqrt(D0_PHYSICAL * ANNEAL_TIME)
diffusion_length = 2 * root_d0_time * np.sqrt(interaction_factor)
equivalent_thickness = transfer_formula * root_d0_time / Y_START
silicon_percent = (100 * S_LEFT * MASS_SI
                   / (S_LEFT * MASS_SI + (1 - S_LEFT) * MASS_FE
                      + Y_START * MASS_C))

print(f"silicon fraction, silicon side: {S_LEFT:.3f} per metal atom")
print(f"silicon fraction, plain side: {S_RIGHT:.3f} per metal atom")
print(f"silicon content, silicon side: {silicon_percent:.2f} wt%")
print(f"initial carbon, both sides: {Y_START:.4f} per metal atom")
print(f"w_Si: {W_SI:.1f} (dimensionless)")
print(f"w_CC: {W_CC:.1f} (dimensionless)")
print(f"silicon driving term: {silicon_drive:.3f} (dimensionless)")
print(f"plane carbon, silicon side: {plane_left:.5f} per metal atom")
print(f"plane carbon, plain side: {plane_right:.5f} per metal atom")
print(f"carbon jump: {plane_right-plane_left:.5f} per metal atom")
print(f"carbon ratio, full law: {ratio:.3f}")
print(f"carbon ratio, dilute law: {dilute_ratio:.3f}")
print(f"carbon ratio, corrected estimate: {corrected_ratio:.3f}")
print(f"simulated plane carbon, silicon side: {sim_left:.5f} per metal atom")
print(f"simulated plane carbon, plain side: {sim_right:.5f} per metal atom")
for label, y, silicon in [
        ("initial, silicon side", Y_START, S_LEFT),
        ("initial, plain side", Y_START, S_RIGHT),
        ("plane, silicon side", plane_left, S_LEFT),
        ("plane, plain side", plane_right, S_RIGHT)]:
    print(f"carbon {label}: {weight_percent_carbon(y, silicon):.3f} wt%")
print(f"D0: {D0_PHYSICAL:.2e} m^2/s")
print(f"interaction factor D/D0 at start: {interaction_factor:.4f}")
print(f"anneal time: {ANNEAL_TIME/day:.0f} days")
print(f"diffusion length 2*sqrt(D*t): {diffusion_length*1e3:.2f} mm")
print(f"equivalent thickness of carbon moved: {equivalent_thickness*1e3:.2f} mm")
print(f"silicon ramp width: {RAMP_PHYSICAL/micro:.0f} micrometre")
print("ln activity drop over ramp, 1 hour: "
      f"{activity_drop(RAMP_PHYSICAL, hour, D0_PHYSICAL):.2e}")
print("ln activity drop over ramp, full anneal: "
      f"{activity_drop(RAMP_PHYSICAL, ANNEAL_TIME, D0_PHYSICAL):.2e}")
print("tests ok")
```

Running it gives:

```
silicon fraction, silicon side: 0.070 per metal atom
silicon fraction, plain side: 0.000 per metal atom
silicon content, silicon side: 3.63 wt%
initial carbon, both sides: 0.0200 per metal atom
w_Si: 8.0 (dimensionless)
w_CC: 6.0 (dimensionless)
silicon driving term: 0.560 (dimensionless)
plane carbon, silicon side: 0.01517 per metal atom
plane carbon, plain side: 0.02483 per metal atom
carbon jump: 0.00965 per metal atom
carbon ratio, full law: 1.636
carbon ratio, dilute law: 1.751
carbon ratio, corrected estimate: 1.634
simulated plane carbon, silicon side: 0.01515 per metal atom
simulated plane carbon, plain side: 0.02478 per metal atom
carbon initial, silicon side: 0.444 wt%
carbon initial, plain side: 0.428 wt%
carbon plane, silicon side: 0.337 wt%
carbon plane, plain side: 0.531 wt%
D0: 3.00e-11 m^2/s
interaction factor D/D0 at start: 1.1176
anneal time: 10 days
diffusion length 2*sqrt(D*t): 10.76 mm
equivalent thickness of carbon moved: 1.47 mm
silicon ramp width: 10 micrometre
ln activity drop over ramp, 1 hour: 4.56e-03
ln activity drop over ramp, full anneal: 2.94e-04
tests ok
```
